**Diffusion of a rigid skyrmion with gyrotropic motion**

The program tests $\mathcal D=k_BT\zeta/(\zeta^2+g^2)$, where $\zeta=\alpha\Gamma$ is the friction, $\alpha$ the Gilbert damping, $\Gamma$ the dissipative coefficient and $g$ the gyrotropic coefficient. It asserts that a stochastic macrospin reproduces the Boltzmann mean and that thermal fields sampled over the texture, projected from the spin equation, give the predicted diffusion within 5 percent. The sampled value is 17.15 nm²/ns and the formula gives 16.77 nm²/ns. Doubling the damping with the old noise lowers the sampled value to 15.78 nm²/ns; doubling the noise variance as well raises it to 31.55 nm²/ns. Further assertions cover equipartition in a trap, the absence of noise-induced drift, the independence from a constant mass, and the maximum at $\alpha_c=|g|/\Gamma$, here 0.579. For a periodic energy landscape, the program asserts the weak-roughness law and the known limit at $g=0$. The output shows diffusion doubled by roughness of 1.1 $k_BT$ and strongly reduced at 4 $k_BT$.

## Verification by program

```python
# Result under test: a rigid skyrmion with thermal noise obeys
#   zeta V + g z x V = xi,  <xi_i xi_j> = 2 kT zeta delta_ij delta(t-t'),
# and diffuses with D = kT zeta / (zeta^2 + g^2).
# zeta = alpha Gamma: friction; g = 4 pi Q S: gyrotropic coefficient;
# S = Ms d / gamma: spin density per area; Q: skyrmion charge;
# Gamma = S * integral |dm/dx|^2; alpha: Gilbert damping.
# Working units: nm, ns, pN (energy pN nm), unless a name says SI.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import i0

rng = np.random.default_rng(12345)

# Model parameters for a thin magnetic film; the chiral exchange is
# above the range usually measured for a single Pt/Co interface.
temperature = 300.0          # K
thickness = 1.0              # nm
magnetization = 580.0        # kA/m
exchange = 15.0              # pJ/m = pN
chiral = 3.5                 # mJ/m^2 = pN/nm
anisotropy = 0.8             # MJ/m^3 = pN/nm^2
alpha = 0.1
gamma_SI = const.physical_constants["electron gyromag. ratio"][0]
gamma_ns = gamma_SI * 1e-9
kT_SI = const.k * temperature
kT = kT_SI * 1e21
sheet_moment_SI = magnetization * 1e3 * thickness * 1e-9
spin_density = sheet_moment_SI / gamma_SI * 1e12
k_eff = anisotropy - const.mu_0 * (magnetization * 1e3)**2 / 2 * 1e-6
nodes, node_weights = np.polynomial.legendre.leggauss(600)


def profile(r, radius, width):
    s = np.sinh(radius / width) / np.sinh(r / width)
    sine = 2 * s / (1 + s * s)
    cosine = (1 - s * s) / (1 + s * s)
    slope = -sine / np.tanh(r / width) / width
    return sine, cosine, slope


def radial_data(radius, width):
    end = radius + 25 * width
    r = (nodes + 1) * end / 2
    return (r, node_weights * end / 2) + profile(r, radius, width)


def energy(shape):
    radius, width = shape
    if radius <= 0.1 or width <= 0.1:
        return 1e9
    r, weight, sine, cosine, slope = radial_data(radius, width)
    density = exchange * (slope**2 + sine**2 / r**2)
    density += chiral * (slope + sine * cosine / r) + k_eff * sine**2
    return 2 * np.pi * thickness * np.sum(weight * r * density)


def dirichlet(radius, width):
    r, weight, sine, cosine, slope = radial_data(radius, width)
    return np.pi * np.sum(weight * r * (slope**2 + sine**2 / r**2))


def charge_number(radius, width):
    r, weight, sine, cosine, slope = radial_data(radius, width)
    return 0.5 * np.sum(weight * sine * slope)


def diffusion(friction, gyro):
    return kT * friction / (friction**2 + gyro**2)


def response_matrix(friction, gyro):
    return np.array([[friction, -gyro], [gyro, friction]])


# Optimize the two-parameter skyrmion profile.
fit = minimize(energy, [10.0, 5.0], method="Nelder-Mead",
               options={"xatol": 1e-7, "fatol": 1e-9, "maxiter": 2000})
assert fit.success
radius, width = fit.x
charge = charge_number(radius, width)
assert abs(charge + 1) < 1e-5
gyro = 4 * np.pi * charge * spin_density
gamma_tensor = spin_density * dirichlet(radius, width)
friction = alpha * gamma_tensor
critical_alpha = abs(gyro) / gamma_tensor
D_formula = diffusion(friction, gyro)
A = response_matrix(friction, gyro)

# The lower bound on the dissipative integral, for several shapes.
for shape_ratio in (0.3, 1.0, 3.0, 8.0):
    assert dirichlet(shape_ratio, 1.0) >= 4 * np.pi * (1 - 1e-6)

# Stochastic macrospin: the field noise must reproduce the exact
# Boltzmann mean of m_z. Reduced units: gamma = moment = field = 1.
spin_damping, spin_kT, dt_spin, copies = 0.5, 0.5, 0.01, 8000
spins = np.zeros((3, copies))
spins[2] = 1.0
static_field = np.array([[0.0], [0.0], [1.0]])


def spin_rate(m, field):
    turn = np.cross(m, field, axis=0)
    relax = np.cross(m, turn, axis=0)
    return -(turn + spin_damping * relax) / (1 + spin_damping**2)


mean_record = []
noise_std = np.sqrt(2 * spin_damping * spin_kT / dt_spin)
for step in range(2200):
    field = static_field + noise_std * rng.standard_normal((3, copies))
    first = spin_rate(spins, field)
    second = spin_rate(spins + dt_spin * first, field)
    spins = spins + dt_spin * (first + second) / 2
    spins /= np.sqrt(np.sum(spins**2, axis=0))
    if step >= 1000:
        mean_record.append(spins[2].mean())
spin_mean = np.mean(mean_record)
spin_exact = 1 / np.tanh(1 / spin_kT) - spin_kT
# Tolerance covers sampling error and the finite time step.
assert abs(spin_mean - spin_exact) < 0.015

# Project the original spin equation on a two-dimensional texture.
cell, side = 1.25, 72
axis = (np.arange(side) - (side - 1) / 2) * cell
X, Y = np.meshgrid(axis, axis, indexing="ij")


def texture(x, y):
    r = np.hypot(x, y)
    sine, cosine, slope = profile(r, radius, width)
    return np.stack((sine * x / r, sine * y / r, cosine), axis=-1)


m = texture(X, Y)
h = 1e-3
dm = [(texture(X + h, Y) - texture(X - h, Y)) / (2 * h),
      (texture(X, Y + h) - texture(X, Y - h)) / (2 * h)]
test_vectors = [np.cross(m, derivative) for derivative in dm]


def projected_matrix(damping):
    result = np.empty((2, 2))
    for i in range(2):
        for j in range(2):
            motion = dm[j] - damping * np.cross(m, dm[j])
            result[i, j] = np.sum(test_vectors[i] * motion)
    return result


P = projected_matrix(alpha)
assert np.allclose(-spin_density * cell**2 * P, A,
                   atol=1e-3 * abs(gyro), rtol=0)

# Sample thermal fields cell by cell and measure the displacements.
field_weights = np.stack([np.cross(v, m).ravel() for v in test_vectors],
                         axis=1).astype(np.float32)
dt = 0.001
field_std = np.sqrt(2 * alpha * kT_SI /
                    (gamma_SI * sheet_moment_SI
                     * (cell * 1e-9)**2 * dt * 1e-9))
drives = []
for batch in range(16):
    fields = rng.standard_normal((500, 3 * side**2), dtype=np.float32)
    drives.append(fields @ field_weights)
drives = gamma_ns * field_std * np.concatenate(drives).astype(float)


def sampled_diffusion(matrix, drive):
    jumps = np.linalg.solve(matrix, drive.T) * dt
    return np.mean(np.sum(jumps**2, axis=0)) / (4 * dt), jumps


D_sampled, jumps = sampled_diffusion(P, drives)
# 8000 samples have a relative standard error near one percent.
assert abs(D_sampled / D_formula - 1) < 0.05
correlation = np.corrcoef(jumps)[0, 1]
assert abs(correlation) < 0.06

# Separate the change of response from the change of noise strength.
P_double = projected_matrix(2 * alpha)
D_frozen, _ = sampled_diffusion(P_double, drives)
D_double, _ = sampled_diffusion(P_double, np.sqrt(2) * drives)
assert D_frozen < D_sampled < D_double

# Absence of a noise-induced drift, on a texture without symmetry.
n_drift = 64
q = 2 * np.pi * np.arange(n_drift) / n_drift
x, y = np.meshgrid(q, q, indexing="ij")
odd = np.stack((np.sin(x) + 0.3 * np.cos(x + 2 * y),
                np.cos(y) + 0.4 * np.sin(x - y),
                2.5 + 0.5 * np.sin(x + 2 * y)))
odd /= np.sqrt(np.sum(odd**2, axis=0))
wave_number = np.fft.fftfreq(n_drift, 1 / n_drift)


def derivative(values, direction):
    shape = (1, -1, 1) if direction == 0 else (1, 1, -1)
    spectrum = np.fft.fft(values, axis=direction + 1)
    spectrum *= 1j * wave_number.reshape(shape)
    return np.fft.ifft(spectrum, axis=direction + 1).real


first_derivatives = [derivative(odd, i) for i in range(2)]
for i in range(2):
    for j in range(2):
        second_derivative = derivative(first_derivatives[i], j)
        for k in range(2):
            product = second_derivative * first_derivatives[k]
            assert abs(product.sum()) < 1e-6 * abs(product).sum()

# Equipartition in a harmonic trap, with gyrotropic motion present.
stiffness = 0.7
inverse = np.linalg.inv(A)
noise_matrix = 2 * kT * friction * inverse @ inverse.T
trap_covariance = solve_continuous_lyapunov(-stiffness * inverse,
                                            -noise_matrix)
assert np.allclose(trap_covariance, kT / stiffness * np.eye(2),
                   atol=1e-8, rtol=1e-8)

# A mass changes short times but not the integrated correlation.
mass = 0.002
times = np.linspace(0, 25 * mass / friction, 5001)
propagator = expm(-A * (times[1] - times[0]) / mass)
current = np.eye(2)
velocity_correlation = []
for time in times:
    velocity_correlation.append(kT / mass * current[0, 0])
    current = propagator @ current
D_mass = simpson(velocity_correlation, x=times)
assert abs(D_mass / D_formula - 1) < 1e-4


# Locate the maximum from the displacement covariance itself.
def covariance_diffusion(damping):
    zeta = damping * gamma_tensor
    inv = np.linalg.inv(response_matrix(zeta, gyro))
    return kT * zeta * (inv @ inv.T)[0, 0]


peak = minimize_scalar(lambda value: -covariance_diffusion(value),
                       bounds=(0.01, 5), method="bounded",
                       options={"xatol": 1e-8})
assert abs(peak.x / critical_alpha - 1) < 1e-4
assert abs(-peak.fun / (kT / (2 * abs(gyro))) - 1) < 1e-8


# Long-time diffusion in U0(cos x + cos y), relative to a flat film.
def rough_ratio(amplitude, gyro_ratio, cutoff=40):
    n = np.arange(-cutoff, cutoff + 1)
    size = len(n)
    one = sp.eye(size, format="csr")
    diff = sp.diags(1j * n, format="csr")
    shift = sp.eye(size, k=-1, format="csr")
    sine = (shift - shift.T) / 2j
    sx, sy = sp.kron(sine, one), sp.kron(one, sine)
    dx, dy = sp.kron(diff, one), sp.kron(one, diff)
    drift_x = amplitude * (sx + gyro_ratio * sy)
    drift_y = amplitude * (sy - gyro_ratio * sx)
    generator = drift_x @ dx + drift_y @ dy + dx @ dx + dy @ dy
    center = size**2 // 2
    constant = np.zeros(size**2, complex)
    constant[center] = 1
    source = -(drift_x @ constant)
    keep = np.delete(np.arange(size**2), center)
    correction = np.zeros(size**2, complex)
    reduced = generator.tocsr()[keep][:, keep].tocsc()
    correction[keep] = spsolve(reduced, source[keep])
    points = 2 * np.pi * np.arange(4 * cutoff) / (4 * cutoff)
    waves = np.exp(1j * np.outer(points, n))
    gx = (waves @ (dx @ correction).reshape(size, size) @ waves.T).real
    gy = (waves @ (dy @ correction).reshape(size, size) @ waves.T).real
    potential = np.cos(points)[:, None] + np.cos(points)[None, :]
    weight = np.exp(-amplitude * potential)
    return np.sum(weight * ((1 + gx)**2 + gy**2)) / weight.sum()


gyro_ratio = abs(gyro) / friction
assert abs(rough_ratio(1.5, 0) * i0(1.5)**2 - 1) < 1e-6
small = 0.02
weak_change = (rough_ratio(small, 3) - 1) / (small**2 / 2)
assert abs(weak_change / (3**2 - 1) - 1) < 0.01

# Energy spread from random anisotropy in square grains.
grain_width, anisotropy_spread = 4 * cell, 0.05
grain_integrals = (1 - m[:, :, 2]**2).reshape(18, 4, 18, 4)
grain_integrals = grain_integrals.sum(axis=(1, 3)) * cell**2
pin_energy = (anisotropy_spread * anisotropy * thickness
              * np.sqrt(np.sum(grain_integrals**2)))
pin_kT = pin_energy / kT
pin_ratio = rough_ratio(pin_kT, gyro_ratio)
deep_ratio = rough_ratio(4, gyro_ratio)
assert abs(rough_ratio(pin_kT, gyro_ratio, 30) / pin_ratio - 1) < 0.01
assert abs(rough_ratio(4, gyro_ratio, 30) / deep_ratio - 1) < 0.01
assert deep_ratio < 1

# Shape fluctuations and breathing frequency.
step = 0.03
shifts = np.eye(2) * step
hessian = np.empty((2, 2))
for i in range(2):
    for j in range(2):
        hessian[i, j] = (energy(fit.x + shifts[i] + shifts[j])
                         - energy(fit.x + shifts[i] - shifts[j])
                         - energy(fit.x - shifts[i] + shifts[j])
                         + energy(fit.x - shifts[i] - shifts[j])
                         ) / (4 * step**2)
assert np.all(np.linalg.eigvalsh(hessian) > 0)
compliance = np.linalg.inv(hessian)
radius_spread = np.sqrt(kT * compliance[0, 0])


def spin_deficit(shape):
    r, weight, sine, cosine, slope = radial_data(*shape)
    return spin_density * 2 * np.pi * np.sum(weight * r * (1 - cosine))


deficit_slope = np.array([(spin_deficit(fit.x + s)
                           - spin_deficit(fit.x - s)) / (2 * step)
                          for s in shifts])
r, weight, sine, cosine, slope = radial_data(radius, width)
chiral_energy = (2 * np.pi * thickness * chiral
                 * np.sum(weight * (r * slope + sine * cosine)))
assert chiral_energy < 0
breathing_rate = np.sqrt(-chiral_energy /
                         (deficit_slope @ compliance @ deficit_slope))
breathing_GHz = breathing_rate / (2 * np.pi)
D_shapes = [diffusion(alpha * spin_density * dirichlet(value, width), gyro)
            for value in (radius - radius_spread, radius + radius_spread)]
collapse_gap = 8 * np.pi * exchange * thickness - fit.fun


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("film thickness", thickness, "nm")
show("magnetization", magnetization, "kA/m")
show("exchange stiffness", exchange, "pJ/m")
show("interfacial chiral exchange", chiral, "mJ/m2")
show("uniaxial anisotropy", anisotropy, "MJ/m3")
show("effective anisotropy", k_eff, "MJ/m3")
show("Gilbert damping", alpha)
show("thermal energy kT", kT, "pN nm")
show("skyrmion radius", radius, "nm")
show("wall width parameter", width, "nm")
show("skyrmion charge", charge)
show("spin density S", spin_density, "pN ns/nm")
show("dissipative integral / 4pi", gamma_tensor / abs(gyro))
show("Gamma", gamma_tensor, "pN ns/nm")
show("gyrotropic coefficient g", gyro, "pN ns/nm")
show("friction zeta", friction, "pN ns/nm")
show("|g|/zeta", gyro_ratio)
show("Hall angle magnitude", np.degrees(np.arctan(gyro_ratio)), "deg")
show("diffusion D", D_formula, "nm2/ns")
show("diffusion D converted", D_formula * 1000, "um2/s")
show("D without gyrotropic term", kT / friction, "nm2/ns")
show("suppression factor", D_formula * friction / kT)
show("critical damping alpha_c", critical_alpha)
show("maximum diffusion", -peak.fun, "nm2/ns")
for value in (0.02, 0.05, 0.2, 0.3, 2 * critical_alpha):
    show(f"D at alpha={value:.4g}",
         diffusion(value * gamma_tensor, gyro), "nm2/ns")
show("rms displacement in 100 ns", np.sqrt(400 * D_formula), "nm")
show("macrospin mean, simulated", spin_mean)
show("macrospin mean, Boltzmann", spin_exact)
show("D from sampled thermal fields", D_sampled, "nm2/ns")
show("sampled D, alpha doubled, old noise", D_frozen, "nm2/ns")
show("sampled D, alpha and noise doubled", D_double, "nm2/ns")
show("D from massive velocity correlation", D_mass, "nm2/ns")
show("thermal radius spread", radius_spread, "nm")
show("D at radius minus one spread", D_shapes[0], "nm2/ns")
show("D at radius plus one spread", D_shapes[1], "nm2/ns")
show("breathing frequency estimate", breathing_GHz, "GHz")
show("rms displacement in one breathing period",
     np.sqrt(4 * D_formula / breathing_GHz), "nm")
show("continuum collapse gap / kT", collapse_gap / kT)
show("grain width", grain_width, "nm")
show("relative anisotropy spread", anisotropy_spread)
show("rms grain disorder energy / kT", pin_kT)
show("D ratio, equal-rms egg-carton", pin_ratio)
show("same roughness, g=0 ratio", 1 / i0(pin_kT)**2)
show("D ratio, egg-carton U0=4 kT", deep_ratio)
show("U0=4 kT, g=0 ratio", 1 / i0(4)**2)
print("all tests passed")
```

It prints:

```
temperature: 300 K
film thickness: 1 nm
magnetization: 580 kA/m
exchange stiffness: 15 pJ/m
interfacial chiral exchange: 3.5 mJ/m2
uniaxial anisotropy: 0.8 MJ/m3
effective anisotropy: 0.5886 MJ/m3
Gilbert damping: 0.1
thermal energy kT: 4.142 pN nm
skyrmion radius: 14.4 nm
wall width parameter: 4.707 nm
skyrmion charge: -1
spin density S: 0.003294 pN ns/nm
dissipative integral / 4pi: 1.726
Gamma: 0.07144 pN ns/nm
gyrotropic coefficient g: -0.04139 pN ns/nm
friction zeta: 0.007144 pN ns/nm
|g|/zeta: 5.794
Hall angle magnitude: 80.21 deg
diffusion D: 16.77 nm2/ns
diffusion D converted: 1.677e+04 um2/s
D without gyrotropic term: 579.8 nm2/ns
suppression factor: 0.02892
critical damping alpha_c: 0.5794
maximum diffusion: 50.03 nm2/ns
D at alpha=0.02: 3.45 nm2/ns
D at alpha=0.05: 8.571 nm2/ns
D at alpha=0.2: 30.86 nm2/ns
D at alpha=0.3: 40.86 nm2/ns
D at alpha=1.159: 40.03 nm2/ns
rms displacement in 100 ns: 81.9 nm
macrospin mean, simulated: 0.5383
macrospin mean, Boltzmann: 0.5373
D from sampled thermal fields: 17.15 nm2/ns
sampled D, alpha doubled, old noise: 15.78 nm2/ns
sampled D, alpha and noise doubled: 31.55 nm2/ns
D from massive velocity correlation: 16.77 nm2/ns
thermal radius spread: 2.336 nm
D at radius minus one spread: 14.97 nm2/ns
D at radius plus one spread: 18.69 nm2/ns
breathing frequency estimate: 7.271 GHz
rms displacement in one breathing period: 3.037 nm
continuum collapse gap / kT: 54.13
grain width: 5 nm
relative anisotropy spread: 0.05
rms grain disorder energy / kT: 1.109
D ratio, equal-rms egg-carton: 1.983
same roughness, g=0 ratio: 0.5637
D ratio, egg-carton U0=4 kT: 0.04125
U0=4 kT, g=0 ratio: 0.007829
all tests passed
```
